# Convergence settings for EM fits of censored two-population Weibull breakdown data

## The decision: when to stop, and where to start

A stress test on high-k capacitors yields a list of breakdown times, some cut off by the end of the test. Before an early-failure time can be quoted from a fit, someone must decide how small the last improvement of an iteration has to be, and from how many starting points it should be run. In the example below, a poor start gives 3.25 s for the time to 1% failures, where the best fit gives 0.79 s.

Electronic-structure programs offer the same controls for self-consistent-field cycles: a threshold on the energy change, an extrapolation and an initial guess. Here the iteration is expectation-maximisation (EM), minus the log-likelihood takes the place of the energy, and the theory of the threshold can be worked out explicitly near a maximum.

## The quantity being maximised

Unit $i$ of $n$ gives a time $t_i$ and a flag $d_i$, with $d_i=1$ for a breakdown and $d_i=0$ for removal unbroken. Units are independent, and removal is independent of lifetime and population. A fraction $p_1=p$ is extrinsic (defective) and $p_2=1-p$ is intrinsic. Population $k$ has survival probability and density

$$S_k=e^{-(t/\eta_k)^{\beta_k}},\qquad f_k=-\frac{dS_k}{dt}=\frac{\beta_k}{t}\left(\frac{t}{\eta_k}\right)^{\beta_k}S_k .$$

A breakdown contributes a density and a removal contributes a survival probability. With

$$c_{ik}=p_k\,f_k(t_i)^{d_i}S_k(t_i)^{1-d_i},\qquad \ell=\sum_i\ln(c_{i1}+c_{i2}),$$

$\ell$ is the observed-data log-likelihood, apart from a term for the removal process that does not contain the parameters. Times are in seconds.

**There is no global maximum.** Put $\eta_1$ on one breakdown time $t_j$ and set $p=1/n$. Then $f_1(t_j)=\beta_1/(e\,t_j)$, which grows without limit as $\beta_1\to\infty$, while the second population keeps every other term finite. Hence $\ell$ grows as $\ln\beta_1$. The fit therefore needs a bound on the shape, here $0.1\le\beta_k\le10$. With $y=(t/\eta)^\beta$ the density is $(\beta/t)\,y e^{-y}\le\beta/(e\,t)$, so the bound keeps $\ell$ finite from above. The target is the best maximum inside these limits.

## One EM step

**Weights.** If the population of each unit were known, the fit would separate into two ordinary Weibull fits. Bayes' rule gives the probability of each label at the current parameters:

$$w_{ik}=\frac{c_{ik}}{c_{i1}+c_{i2}} .$$

A removed unit enters through $S_k$, because all that is known is that it survived. Take $p=0.10$, $\beta_1=0.8$, $\eta_1=10$ s, $\beta_2=1.6$, $\eta_2=1000$ s at $t=20$ s. Then $S_1=e^{-2^{0.8}}=0.175$ and $S_2=0.998$, so a survivor is extrinsic with probability

$$\frac{0.1\times0.175}{0.1\times0.175+0.9\times0.998}=0.019 .$$

For a breakdown at 20 s the densities are $0.0122$ and $0.000153\ \mathrm{s^{-1}}$, and the probability is $0.90$. Counting labels among 400,000 simulated units gave 0.0190 for survivors and 0.909 for breakdowns within 1 s of 20 s.

**Refit.** The step maximises

$$Q(\theta|\theta')=\sum_{ik}w_{ik}(\theta')\ln c_{ik}(\theta)$$

over $\theta$, with the weights held fixed. The part containing $p$ is $W_1\ln p+W_2\ln(1-p)$, where $W_k=\sum_iw_{ik}$. Setting $W_1/p=W_2/(1-p)$ and using $W_1+W_2=n$ gives $p=W_1/n$.

For one population, drop the index $k$ and define $D=\sum_i w_id_i$, $B=\sum_i w_id_i\ln t_i$ and $A(\beta)=\sum_i w_it_i^\beta$. Since $\ln f=\ln\beta-\beta\ln\eta+(\beta-1)\ln t-(t/\eta)^\beta$ and $\ln S=-(t/\eta)^\beta$, its part of $Q$ is

$$L=D\ln\beta-D\beta\ln\eta+(\beta-1)B-\eta^{-\beta}A(\beta).$$

In terms of $u=\eta^{-\beta}$ the scale enters as $D\ln u-uA$, which is concave with its maximum at $u=D/A$, so

$$\eta^\beta=A(\beta)/D .$$

Inserting this leaves $L=D\ln\beta-D\ln(A/D)+(\beta-1)B-D$. Its derivative, divided by $D$, must vanish:

$$\frac1\beta+\frac BD-\frac{A'(\beta)}{A(\beta)}=0,\qquad A'=\sum_iw_it_i^\beta\ln t_i .$$

The derivative of the left side is $-1/\beta^2$ minus the variance of $\ln t$ under weights proportional to $w_it_i^\beta$. It is negative, so there is at most one root. The left side tends to $+\infty$ as $\beta\to0$. As $\beta\to\infty$ it tends to $B/D-\ln t_{\max}$, which is negative when some weighted breakdown precedes the largest time. The root then exists. If it lies outside the allowed range, concavity makes the nearer limit the constrained maximum.

## Why the likelihood cannot fall

From the definition of the weights, $\ln(c_{i1}+c_{i2})=\ln c_{ik}-\ln w_{ik}$ for either $k$. Average this over $k$ with the old weights $w'_{ik}$, which sum to one, and then sum over $i$:

$$\ell(\theta)=Q(\theta|\theta')-\sum_{ik}w'_{ik}\ln w_{ik}(\theta).$$

Subtracting the same equation at $\theta=\theta'$ gives

$$\ell(\theta)-\ell(\theta')=\left[Q(\theta|\theta')-Q(\theta'|\theta')\right]+\sum_{ik}w'_{ik}\ln\frac{w'_{ik}}{w_{ik}} .$$

The bracket is not negative because the refit maximises $Q$. Nor is the last sum: $\ln z\le z-1$ with $z=w_{ik}/w'_{ik}$ gives $\sum_kw'_{ik}\ln(w_{ik}/w'_{ik})\le\sum_k(w_{ik}-w'_{ik})=0$. So $\ell$ rises by at least the gain in $Q$. In the first step from start 2 below, $Q$ gained 177.5 and $\ell$ gained 199.9.

This makes a fall in $\ell$ beyond rounding a fault indicator. When survivors were deliberately weighted with densities instead of survival probabilities, one step from the best fit lowered $\ell$ by 0.65. A rising $\ell$ does not show that the model is right or that the best maximum will be reached.

## What the stopping threshold means

Use the free coordinates $x=(\ln\frac{p}{1-p},\ln\beta_1,\ln\eta_1,\ln\beta_2,\ln\eta_2)$, and let $\delta$ be the distance from an interior maximum $\hat x$. Define two curvature matrices there: $I_o=-\partial^2\ell$ from the observed data, and $I_c=-\partial^2Q$ with the weights fixed, which is the information if labels carried these weights.

The last sum in the ascent identity has its minimum, zero, at $\theta=\theta'$, so its gradient vanishes there. Therefore $\nabla\ell(x)=\nabla_1Q(x|x)$, where $\nabla_1$ acts on the first argument. Differentiating once more at $\hat x$ gives $-I_o=-I_c+M$, where $M$ is the mixed second derivative of $Q$. Thus $M=I_c-I_o$. It is also the curvature of that non-negative sum at its minimum, so it has no negative eigenvalue: it is the information lost with the labels.

The new point satisfies $\nabla_1Q(x_{\rm new}|x)=0$. To first order this is $-I_c\delta_{\rm new}+M\delta=0$, so

$$\delta_{\rm new}=(1-I_c^{-1}I_o)\,\delta .$$

For positive definite $I_o$ the eigenvalues $r_a$ of this matrix satisfy $0\le r_a<1$. The largest, $r$, is the fraction of the error that survives each step in the slowest direction. Well-separated populations lose little information and give small $r$. Overlapping ones bring $r$ close to one.

The shortfall in likelihood is $\Delta=\frac12\delta^TI_o\delta$. Because $I_o(1-I_c^{-1}I_o)$ is symmetric, the eigenvectors are orthogonal with respect to $I_o$, and $\Delta$ is a sum of separate terms, each multiplied by $r_a^2$ per step. If a term is $\Delta_a$ before $m$ steps, those steps gain $\Delta_a(1-r_a^{2m})$ and leave $\Delta_ar_a^{2m}$. The ratio of the two is largest for the slowest direction, so a total gain $G$ over the last $m$ plain steps implies

$$\Delta_{\rm left}\le G\,\frac{r^{2m}}{1-r^{2m}} .$$

To translate this into parameters, note that the standard error $\sigma_j$ is the root of the $j$th diagonal element of $I_o^{-1}$. The Cauchy–Schwarz inequality gives $|\delta_j|\le\sigma_j\sqrt{\delta^TI_o\delta}=\sigma_j\sqrt{2\Delta}$. To keep the iteration error below $\varepsilon$ standard errors, it is enough to have, for a single step,

$$G\le\frac{\varepsilon^2}{2}\,\frac{1-r^2}{r^2} .$$

For $\varepsilon=0.01$ and $r=0.547$, the value found in the main example, this is $5\times10^{-5}\times0.701/0.299\approx1.2\times10^{-4}$. For $r=0.99957$, found in the hard case below, it is $4.3\times10^{-8}$. A threshold of $10^{-4}$ would serve the first. In the second it would allow a shortfall of about 0.12, or up to half a standard error.

The rate can be estimated during the run. To leading order near the maximum, the ratio of successive gains is a weighted average of the $r_a^2$. At this order it approaches $r^2$ from below if the slowest direction is present, so an early estimate can be too hopeful. Higher-order terms can also make the ratio approach from above.

These results are local. Plain EM from start 2 reached $\ell=-2955.13$ after 5 steps and $-2953.82$ after 20, an average gain of 0.087 per step. At least one of those steps gained no more than that average, so a threshold of 0.1 would have stopped the run while it was still at least 7.9 units below the best maximum.

For self-consistent-field cycles the same bound on the remaining energy error applies if the cycle is near a minimum, its error matrix is self-adjoint with respect to the energy curvature, and all its eigenvalues are below one in magnitude. A general mixing scheme need not meet these conditions.

## Extrapolation

Suppose a single slow direction dominates, with error $e$. Two plain steps give the first difference $g=-(1-r)e$ and the change of difference $v=(1-r)^2e$. With $s=|g|/|v|=1/(1-r)$, the point

$$x_0+2s\,g+s^2v$$

has error $e-2e+e=0$. In a direction with another rate $q$, the error is multiplied by $[1-s(1-q)]^2$, which can be large when $s$ is large and $q$ is small. The jump should therefore be kept only if $\ell$ rises; otherwise $s$ is reduced towards one, where the formula returns the second plain step. This safeguard preserves ascent.

Here $s$ is capped at 100. For $r=0.99957$ an accepted jump with $s=100$ multiplies the slow error by $(1-0.043)^2=0.916$, the work of about 200 plain steps. The stopping test should use the gain of plain steps, since the bound was derived for them.

## Starting points

If both populations start with identical shapes and scales, $c_{i1}/c_{i2}=p/(1-p)$ for every unit. All weights equal $p$ or $1-p$, both refits return the same single Weibull law, and $p$ does not change. In exact arithmetic the iteration sits at a stationary point after one step, the next gain is zero, and any gain threshold stops it there. For the data below this point is unstable. With $p\neq\frac12$ rounding can break the symmetry, and plain steps continued regardless of the gain may drift away: with $p=0.1$ this took about 50 steps. Such an escape is not something to rely on.

The main example has 600 simulated capacitors with the parameters used for the weights above. The test ends at 1200 s, and units are also removed at random with a mean removal time of 4000 s. There were 382 breakdowns and 218 censored units. Seven starts were run until two plain steps together gained less than $10^{-9}$:

- Six starts, including one with a narrow population of shape 8 at 700 s, reached $\ell=-2945.84$ after 14 to 156 EM steps, with extrapolation between pairs of steps.
- The start with identical populations stayed at $\ell=-2999.20$, lower by 53.35.

No EM step lowered $\ell$. A direct maximisation without EM also gave $-2945.84$. A spike placed on the breakdown at 424 s, with the single Weibull fit as the second population, overtakes this value only for $\beta_1$ above about $10^{26}$, far outside the bound. The crossing point depends on which breakdown carries the spike.

Agreement among starts is evidence, not proof, that the best maximum has been found. A useful set varies the extrinsic fraction and the ratio of scales, includes a narrow population, and has no start with identical populations. Solutions are compared by $\ell$ after ordering the populations by scale, since exchanging the labels changes nothing. A solution with a shape at its upper limit should be treated as a possible spike.

## Reading the fitted numbers

The best fit, with standard errors from $I_o^{-1}$, is

- $p=0.104\pm0.014$
- $\beta_1=0.88\pm0.10$ and $\eta_1=10.7\pm1.9$ s
- $\beta_2=1.45\pm0.08$ and $\eta_2=1068\pm42$ s

Errors in $\ln\eta$ and $\ln\beta$ are multiplied by the parameter, and that in $\ln[p/(1-p)]$ by $p(1-p)$. Sixty refits of data simulated from the fit gave spreads between 0.84 and 1.17 times these errors.

The time to 1% failures solves $p(1-S_1)+(1-p)(1-S_2)=0.01$. At $t=0.791$ s, $(0.791/10.65)^{0.884}=0.100$ and $1-S_1=0.0955$. The extrinsic part is $0.1044\times0.0955=0.0100$, and the intrinsic part is only about $3\times10^{-5}$. The true value is 0.60 s, and the central 68% of the refits spans 0.57 to 1.26 s (with only sixty refits these limits are themselves uncertain by several hundredths of a second, so roughly 0.6 to 1.2 s). This sampling uncertainty far exceeds the iteration error. The single Weibull fit gives 3.25 s, about four times too long relative to the mixture fit, and the intrinsic population alone gives 45 s.

**A hard case.** With the true $\eta_1$ raised to 50 s and the other inputs unchanged, one start settled after 2728 EM steps with extrapolation. Its rate of 0.99957 means that plain EM would need $\ln10/0.00043\approx5400$ steps to reduce the slow error tenfold. The fit gave $p=0.25$ and $\eta_1=275$ s, far from the true 0.10 and 50 s. Only one start was run here, so a better maximum is not excluded. A rate this close to one says that some combination of parameters is poorly determined compared with labelled data. A tighter threshold does not supply the missing information; a larger sample reduces the statistical error. The rate quoted here belongs to this particular fit, which lies far from the true populations. As the sample grows, the rate settles at a value set by the populations themselves, which can be well below that of a single small sample.

## The model beside a real gate stack

The inputs are round values in the rough regime of accelerated tests on thin gates: 0.8 nm SiO2 and 2.0 nm HfO2 at 2.0 V and 398 K. With relative permittivities 3.9 and 20, the equivalent oxide thickness (EOT) is $0.8+2.0\times3.9/20=1.19$ nm. If the stack takes the whole voltage, the fields are 16.8 MV/cm in SiO2 and 3.3 MV/cm in HfO2. The first is very high and belongs to accelerated stress, not to use. A 10% extrinsic fraction is also high for a mature process; it was chosen to supply enough early failures. Electrode voltage drops and charge trapping are left out.

Other omissions were sized by refitting 8000 simulated units, adding one effect at a time to the same random draws. The unmodified sample gave $p=0.090$, $\beta_1=0.85$, $\beta_2=1.60$ and a 1% time of 0.77 s. Its $p$ lies about 2.8 standard errors below the input, an unusual draw, so shifts are quoted relative to this refit.

- **Detection delay.** A mean delay of 2 s between first breakdown and its detection raises the 1% time to 1.96 s and $\beta_1$ to 1.17. This is the largest effect on early failures, because the delay exceeds the time sought.
- **Thickness spread.** If lifetime varies as the 40th power of EOT at fixed voltage (an assumed field-type law: exponents near 40 are usually quoted for the voltage dependence, and the thickness dependence of real thin stacks, which also involves the tunnelling current, can differ), a 1% spread gives $40\times0.01=0.40$ in $\ln t$. It lowers $\beta_2$ to 1.39 and, in this sample, the 1% time to 0.70 s; the size of the second shift varies strongly from sample to sample.
- **Read interval.** Recording breakdowns at the end of 0.1 s intervals raises the 1% time to 0.84 s.
- **Temperature spread.** For 2 K and an activation energy of 0.7 eV, the spread in $\ln t$ is $0.7\times2/(k_BT^2)=0.10$, with $k_B$ in eV/K. The 1% time becomes 0.76 s, a change of about 1% that is too small for its sign to be meaningful, since it can differ between samples.
- **Wear-out of defective units.** The mixture gives a defective unit no intrinsic failure mode. Adding one changes no printed digit. The chance that it acts first is at most the mean of $(t/\eta_2)^{\beta_2}$ over extrinsic lifetimes, $(10/1000)^{1.6}\,\Gamma(3)=0.0013$, or about one unit among the 800 defective ones expected.

When the detection delay is comparable with the early-failure time sought, as assumed here, it deserves attention before the last digits of the threshold. With much faster detection this effect shrinks. The fitted times hold for the stress voltage, temperature and capacitor area of the test; carrying them to use conditions needs separate acceleration and area-scaling laws. The full set of values is in the numerical output below.

## Numbers as computed

```
true p, beta_e, eta_e/s, beta_i, eta_i/s: 0.1 0.8 10.0 1.6 1000.0
units 600, end of test 1200 s, mean random removal time 4000 s
breakdowns 382, censored 218, of these removed early 98
defective units in sample 66
extrinsic weight at 20 s, survivor: 0.0191, counted 0.0190
extrinsic weight at 20 s, breakdown: 0.899, counted 0.909
first step of start 2: gain in Q 177.542, gain in lnL 199.909
plain EM, start 2, lnL after steps 0, 1, 5, 20: -3160.366 -2960.457 -2955.127 -2953.819
each start: p, beta_e, eta_e/s, beta_i, eta_i/s; then its end point
start 1: 0.1 1.0 30.0 1.0 800.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 14
start 2: 0.5 1.0 100.0 1.0 1000.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 24
start 3: 0.05 0.5 5.0 2.0 1000.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 14
start 4: 0.3 2.0 300.0 2.0 1000.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 38
start 5: 0.5 0.5 500.0 3.0 500.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 148
start 6: 0.02 8.0 700.0 1.0 800.0
  end: 0.1044 0.884 10.65 1.450 1068.0; lnL -2945.8432; EM steps 156
start 7: 0.5 1.0 600.0 1.0 600.0
  end: 0.5000 0.799 1027.22 0.799 1027.2; lnL -2999.1978; EM steps 4
smallest gain in any EM step of any start: 0.0e+00
starts that reach the best lnL: 6 of 7
single Weibull: beta 0.799, eta 1027.2 s, lnL -2999.1978
lnL of mixture minus single Weibull: 53.35
density weights for survivors: lnL falls by 0.648 in one step
spike at 424.1 s beats best fit above log10(beta) = 26.2
error kept per plain EM step: 0.5468, from information 0.5468
hard case, true eta_e 50 s: settled True, EM steps 2728
  end: 0.2520 0.724 274.75 1.671 1162.3; error kept per step 0.99957
direct maximisation: lnL -2945.8432
p = 0.1044 +- 0.014; bootstrap/curvature error 1.03
beta_e = 0.884 +- 0.1; bootstrap/curvature error 1.11
eta_e = 10.65 +- 1.9 s; bootstrap/curvature error 1.17
beta_i = 1.45 +- 0.083; bootstrap/curvature error 0.89
eta_i = 1068 +- 42 s; bootstrap/curvature error 0.84
time to 1% failed: fit 0.791 s, true 0.600 s
  bootstrap 16-84% range 0.572 to 1.256 s
  single Weibull 3.25 s, intrinsic part alone 44.8 s
stack: SiO2 0.8 nm, HfO2 2.0 nm (k 20), EOT 1.19 nm, 2.0 V
fields: SiO2 16.8 MV/cm, HfO2 3.3 MV/cm
ln-time spread: EOT 1%, exponent 40: 0.40
ln-time spread: 2 K at 398 K, 0.7 eV: 0.103
refits of 8000 units with one neglected effect added:
  p, beta_e, eta_e/s, beta_i, eta_i/s, time to 1% failed/s
none: 0.0903 0.847 9.65 1.595 981 0.767
competing wear-out: 0.0903 0.847 9.65 1.595 981 0.767
EOT spread: 0.0830 0.829 8.38 1.394 986 0.702
temperature spread: 0.0896 0.842 9.56 1.574 981 0.757
2 s mean delay: 0.0875 1.168 11.95 1.582 981 1.957
0.1 s read step: 0.0898 0.874 9.67 1.592 980 0.837
```
